# The ellipsoidal envelope of a single-valley donor in silicon: a program that tests the result

```python
"""
Single-valley shallow donor in silicon, ellipsoidal exponential envelope.
Result under test: for F ~ exp(-sqrt((x^2+y^2)/a^2 + z^2/b^2)) the largest
binding energy is  E_b = 3 R g^2 / (2 + gamma/beta^2),  where
  gamma = m_t/m_l, beta = b/a, g = arccos(beta)/sqrt(1-beta^2),
  R = m_t k^2/(2 hbar^2), k = e^2/(4 pi eps0 eps),
and beta solves gamma = 2 beta^3 (1 - beta g)/(g - beta).
Energies are in meV and lengths in nm unless a name says otherwise.
"""
import numpy as np
from numpy.polynomial import Legendre
from numpy.polynomial.legendre import leggauss
from numpy.polynomial.laguerre import laggauss
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import eval_genlaguerre

MT, ML, EPS = 0.19, 0.92, 11.4
MEV = 1e-3 * const.e
HB2 = const.hbar**2 / (2 * const.m_e) / MEV * 1e18          # meV nm^2
COUL = const.e**2 / (4 * np.pi * const.epsilon_0) / MEV * 1e9  # meV nm
gamma = MT / ML
rydberg = MT * (COUL / EPS)**2 / (4 * HB2)
bohr = 2 * HB2 * EPS / (MT * COUL)


def shape(beta):
    return np.arccos(beta) / np.sqrt(1 - beta**2)


def gamma_of_beta(beta):
    g = shape(beta)
    return 2 * beta**3 * (1 - beta * g) / (g - beta)


# Derived formulas
beta = brentq(lambda t: gamma_of_beta(t) - gamma, 0.01, 0.99)
g_opt = shape(beta)
a_opt = bohr * (2 + gamma / beta**2) / (3 * g_opt)
b_opt = beta * a_opt
binding = 3 * rydberg * g_opt**2 / (2 + gamma / beta**2)

# Direct energy: real-space quadrature, derivatives by finite differences
x_mu, w_mu = leggauss(60)
mu, w_mu = (x_mu + 1) / 2, w_mu / 2
x_r, w_r = leggauss(160)


def direct_energy(a, b, eps=EPS):
    r_max = 18 * max(a, b)
    r = (r_max * (x_r + 1) / 2)[:, None]
    weight = (r_max * w_r / 2)[:, None] * w_mu[None, :] * r**2
    rho, z = r * np.sqrt(1 - mu**2), r * mu

    def envelope(u, v):
        return np.exp(-np.sqrt((u / a)**2 + (v / b)**2))

    h = 1e-4
    d_rho = (envelope(rho + h, z) - envelope(rho - h, z)) / (2 * h)
    d_z = (envelope(rho, z + h) - envelope(rho, z - h)) / (2 * h)
    f2 = envelope(rho, z)**2
    norm = np.sum(weight * f2)
    kinetic = HB2 * np.sum(weight * (d_rho**2 / MT + d_z**2 / ML)) / norm
    potential = -COUL / eps * np.sum(weight * f2 / r) / norm
    return kinetic, potential


def minimize_direct(eps):
    def target(v):
        return sum(direct_energy(np.exp(v[0]), np.exp(v[1]), eps))
    return minimize(target, np.log([3.0, 3.0]), method="Nelder-Mead",
                    options={"xatol": 1e-6, "fatol": 1e-8})


search = minimize_direct(EPS)
a_num, b_num = np.exp(search.x)
kin, pot = direct_energy(a_opt, b_opt)
assert abs(-search.fun - binding) < 1e-3
assert abs(a_num / a_opt - 1) < 1e-3 and abs(b_num / b_opt - 1) < 1e-3
assert abs(kin - binding) < 2e-3 and abs(pot + 2 * binding) < 2e-3
# separate kinetic and potential formulas away from the minimum
kin_off, pot_off = direct_energy(3.0, 1.2)
assert abs(kin_off - HB2 / 3 * (2 / (MT * 9) + 1 / (ML * 1.44))) < 5e-3
assert abs(pot_off + COUL / EPS * shape(0.4) / 3.0) < 5e-3

# Limits of the shape condition
assert abs(gamma_of_beta(0.999) - 1) < 0.01
assert gamma_of_beta(0.001) < 1e-6

# Spherical trial function
sphere = 3 * rydberg / (2 + gamma)
sphere_num = minimize_scalar(lambda a: sum(direct_energy(a, a)),
                             bounds=(0.5, 8), method="bounded")
assert abs(sphere_num.fun + sphere) < 2e-3

# Inverse-square scaling with permittivity
EPS_ALT = 11.7
binding_alt = binding * (EPS / EPS_ALT)**2
assert abs(minimize_direct(EPS_ALT).fun + binding_alt) < 1e-3


# Convexity in p = 1/a^2, q = 1/b^2, tested at midpoints of random pairs
def energy_pq(p, q):
    inv_r = np.sum(w_mu / np.sqrt((1 - mu**2) / p + mu**2 / q))
    return HB2 / 3 * (2 * p / MT + q / ML) - COUL / EPS * inv_r


rng = np.random.default_rng(1)
for _ in range(300):
    u, v = np.exp(rng.uniform(np.log(0.8), np.log(6), (2, 2)))**-2.0
    middle = energy_pq(*((u + v) / 2))
    assert middle < (energy_pq(*u) + energy_pq(*v)) / 2


# Larger basis in stretched coordinates; energy in R, lengths in a_t
def ground_state(mass_ratio, a, b, n_rad, l_max):
    x, wx = laggauss(60)
    s, ws = x[:, None] / 2, wx[:, None] / 2
    weight = ws * w_mu[None, :] * s**2
    funcs, grads_rho, grads_z = [], [], []
    for l in range(0, l_max + 1, 2):
        leg = Legendre.basis(l)
        p_l = leg(mu)
        dp_l = leg.deriv()(mu) if l > 0 else 0 * mu
        for n in range(n_rad):
            order = 2 if l == 0 else 4
            lag = eval_genlaguerre(n, order, 2 * s)
            dlag = 0 * s
            if n > 0:
                dlag = -2 * eval_genlaguerre(n - 1, order + 1, 2 * s)
            # common factor exp(-s) is carried by the quadrature weight
            rad = lag if l == 0 else s * lag
            drad = dlag if l == 0 else lag + s * dlag
            drad = drad - rad
            funcs.append((rad * p_l).ravel())
            grads_rho.append((np.sqrt(1 - mu**2)
                              * (drad * p_l - mu * rad / s * dp_l)).ravel())
            grads_z.append((mu * drad * p_l
                            + (1 - mu**2) * rad / s * dp_l).ravel())
    f, fr, fz = map(np.array, (funcs, grads_rho, grads_z))
    w = weight.ravel()
    dist = (s * np.sqrt(a**2 * (1 - mu**2) + b**2 * mu**2)).ravel()
    overlap = (f * w) @ f.T
    ham = (fr * w) @ fr.T / a**2 + mass_ratio * (fz * w) @ fz.T / b**2
    ham = ham - 2 * (f * (w / dist)) @ f.T
    scale = 1 / np.sqrt(np.diag(overlap))
    ham = ham * np.outer(scale, scale)
    overlap = overlap * np.outer(scale, scale)
    return eigh(ham, overlap, eigvals_only=True)[0]


# isotropic hydrogen in deliberately deformed coordinates must give -1
assert abs(ground_state(1.0, 1.2, 0.7, 8, 10) + 1) < 1e-3
small = -rydberg * ground_state(gamma, a_opt / bohr, b_opt / bohr, 5, 6)
converged = -rydberg * ground_state(gamma, a_opt / bohr, b_opt / bohr, 8, 10)
assert abs(converged - small) < 0.05
assert binding < converged < 1.05 * binding

# Valley coupling by the Coulomb potential at large wave vector: first order,
# envelopes held fixed, Bloch overlaps set to one, and terms shifted by
# reciprocal lattice vectors left out, so the values are only a rough model
LATTICE = 0.543
K0_FRACTION = 0.85
k0 = K0_FRACTION * 2 * np.pi / LATTICE
x_q, w_q = leggauss(800)
phi = 2 * np.pi * np.arange(64) / 64


def coulomb_transform(axis_i, axis_j, q_vec, a, b):
    """Integral of exp(-(s_i+s_j)) exp(i q.r)/r over space, in nm^2."""
    q = np.linalg.norm(q_vec)
    e3 = q_vec / q
    e1 = np.cross(e3, [0.3, 0.5, 0.8])
    e1 = e1 / np.linalg.norm(e1)
    e2 = np.cross(e3, e1)
    c = x_q[:, None, None]
    t = phi[None, :, None]
    n = c * e3 + np.sqrt(1 - c**2) * (np.cos(t) * e1 + np.sin(t) * e2)
    decay = 0
    for axis in (axis_i, axis_j):
        cos2 = (n @ axis)**2
        decay = decay + np.sqrt((1 - cos2) / a**2 + cos2 / b**2)
    integrand = np.real(1 / (decay - 1j * q * x_q[:, None])**2)
    return np.sum(w_q[:, None] * integrand) * 2 * np.pi / len(phi)


ex, ez = np.array([1.0, 0, 0]), np.array([0, 0, 1.0])
q_g, q_f = 2 * k0 * ez, k0 * (ex - ez)
iso = coulomb_transform(ez, ex, q_f, 2.0, 2.0)
assert abs(iso * (q_f @ q_f + 1.0) / (4 * np.pi) - 1) < 1e-6
int_g = coulomb_transform(ez, ez, q_g, a_opt, b_opt)
int_f = coulomb_transform(ex, ez, q_f, a_opt, b_opt)
# point-contact estimate 4 pi/q^2 must improve as q grows
err_1 = abs(int_g * (q_g @ q_g) / (4 * np.pi) - 1)
int_3 = coulomb_transform(ez, ez, 3 * q_g, a_opt, b_opt)
err_3 = abs(int_3 * 9 * (q_g @ q_g) / (4 * np.pi) - 1)
assert err_1 < 0.25 and err_3 < 0.5 * err_1
density_0 = 1 / (np.pi * a_opt**2 * b_opt)
v_g, v_f = COUL * density_0 * int_g, COUL * density_0 * int_f
coupling = np.full((6, 6), -v_f)
for i in range(6):
    coupling[i, i] = 0
    coupling[i, i ^ 1] = -v_g if i ^ 1 != i else 0
valley_levels = np.linalg.eigvalsh(coupling)
shift_bare = -valley_levels[0]
assert abs(shift_bare - (v_g + 4 * v_f)) < 1e-9

# Thermal ionization with the ground level only, six unsplit valleys with two
# spins; excited bound states and free-carrier screening are left out
DONORS = 1e22   # per m^3
mass_dos = (MT**2 * ML)**(1 / 3) * const.m_e


def ionized(temp):
    kt = const.k * temp
    n_c = 12 * (mass_dos * kt / (2 * np.pi * const.hbar**2))**1.5
    ratio = binding * MEV / kt
    c = n_c / 12 * np.exp(-ratio) / DONORS
    simple = (-c + np.sqrt(c**2 + 4 * c)) / 2

    def charge(eta):
        fermi = quad(lambda y: 2 * y**2 / (1 + np.exp(y**2 - eta)), 0, 8)[0]
        free = n_c * 2 / np.sqrt(np.pi) * fermi / DONORS
        return free - 1 / (1 + 12 * np.exp(eta + ratio))

    eta = brentq(charge, -25, 2, xtol=1e-12)
    full = 1 / (1 + 12 * np.exp(eta + ratio))
    assert abs(simple - full) < 2e-3
    return simple


spacing = (3 / (4 * np.pi * DONORS))**(1 / 3) * 1e9

print(f"transverse mass m_t = {MT:.2f} m0")
print(f"longitudinal mass m_l = {ML:.2f} m0")
print(f"relative permittivity = {EPS:.1f}")
print(f"mass ratio gamma = {gamma:.4f}")
print(f"transverse effective Rydberg R = {rydberg:.3f} meV")
print(f"transverse effective Bohr radius a_t = {bohr:.3f} nm")
print(f"optimal axis ratio beta = b/a = {beta:.4f}")
print(f"shape factor g(beta) = {g_opt:.4f}")
print(f"gamma/beta^2 = {gamma / beta**2:.4f}")
print(f"optimal a = {a_opt:.3f} nm")
print(f"optimal b = {b_opt:.3f} nm")
print(f"binding energy over R = {binding / rydberg:.4f}")
print(f"binding energy, formula = {binding:.3f} meV")
print(f"binding energy, direct minimization = {-search.fun:.3f} meV")
print(f"kinetic energy by quadrature = {kin:.3f} meV")
print(f"potential energy by quadrature = {pot:.3f} meV")
print(f"binding energy, spherical trial = {sphere:.3f} meV")
print(f"gain from ellipsoidal shape = {binding - sphere:.3f} meV")
print(f"binding energy, smaller basis (20 functions) = {small:.3f} meV")
print(f"binding energy, larger basis (48 functions) = {converged:.3f} meV")
print(f"variational error of ellipsoid = {converged - binding:.3f} meV")
print(f"alternative permittivity (rough) = {EPS_ALT:.1f}")
print(f"binding energy at that permittivity = {binding_alt:.3f} meV")
print(f"lattice constant (rough) = {LATTICE:.3f} nm")
print(f"valley position (rough) = {K0_FRACTION:.2f} x 2pi/lattice constant")
print(f"valley wave number k0 = {k0:.2f} 1/nm")
print(f"envelope density at donor = {density_0:.4f} 1/nm^3")
print(f"opposite-valley coupling V_g, permittivity 1 = {v_g:.2f} meV")
print(f"adjacent-valley coupling V_f, permittivity 1 = {v_f:.2f} meV")
print(f"singlet lowering, permittivity 1 = {shift_bare:.1f} meV")
print(f"singlet lowering, permittivity 11.4 = {shift_bare / EPS:.1f} meV")
print(f"b over lattice constant = {b_opt / LATTICE:.2f}")
print(f"donor concentration = {DONORS * 1e-6:.1e} cm^-3")
print(f"donor sphere radius (3/(4 pi N))^(1/3) = {spacing:.1f} nm")
for temperature in (300, 77):
    thermal = const.k * temperature / MEV
    print(f"thermal energy at {temperature} K = {thermal:.2f} meV")
    print(f"ionized fraction at {temperature} K = {ionized(temperature):.3f}")
print("all good")
```

It prints:

```
transverse mass m_t = 0.19 m0
longitudinal mass m_l = 0.92 m0
relative permittivity = 11.4
mass ratio gamma = 0.2065
transverse effective Rydberg R = 19.891 meV
transverse effective Bohr radius a_t = 3.175 nm
optimal axis ratio beta = b/a = 0.5733
shape factor g(beta) = 1.1720
gamma/beta^2 = 0.6284
optimal a = 2.373 nm
optimal b = 1.361 nm
binding energy over R = 1.5678
binding energy, formula = 31.186 meV
binding energy, direct minimization = 31.186 meV
kinetic energy by quadrature = 31.186 meV
potential energy by quadrature = -62.371 meV
binding energy, spherical trial = 27.044 meV
gain from ellipsoidal shape = 4.141 meV
binding energy, smaller basis (20 functions) = 31.230 meV
binding energy, larger basis (48 functions) = 31.230 meV
variational error of ellipsoid = 0.044 meV
alternative permittivity (rough) = 11.7
binding energy at that permittivity = 29.607 meV
lattice constant (rough) = 0.543 nm
valley position (rough) = 0.85 x 2pi/lattice constant
valley wave number k0 = 9.84 1/nm
envelope density at donor = 0.0415 1/nm^3
opposite-valley coupling V_g, permittivity 1 = 2.18 meV
adjacent-valley coupling V_f, permittivity 1 = 3.95 meV
singlet lowering, permittivity 1 = 18.0 meV
singlet lowering, permittivity 11.4 = 1.6 meV
b over lattice constant = 2.51
donor concentration = 1.0e+16 cm^-3
donor sphere radius (3/(4 pi N))^(1/3) = 28.8 nm
thermal energy at 300 K = 25.85 meV
ionized fraction at 300 K = 0.986
thermal energy at 77 K = 6.64 meV
ionized fraction at 77 K = 0.402
all good
```
